# Shot Noise of One-Way Tunnelling Through a Single Trap: test program

```python
"""
Result under test: electrons pass one way through a trap that holds at most one.
  c = total capture rate of the empty trap, e = emission rate of the filled trap
  Fano factor F = lim Var(N)/<N> = (c^2 + e^2)/(c + e)^2, N = number of emissions
  F has its minimum 1/2 at c = e.
The example is a Si/SiO2/HfO2/TiN gate stack with rough typical parameters.
Energies in eV from the silicon conduction-band edge at the interface,
lengths in nm, fields in V/nm (1 V/nm = 10 MV/cm), rates in 1/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros


def fano(c, e):
    return (c**2 + e**2) / (c + e)**2


def fano_window(c, e, T):
    a = c + e
    return 1 - 2*c*e/a**2 * (1 - (1 - np.exp(-a*T))/(a*T))


def noise_from_rates(size, jumps):
    """Mean rate and Fano factor of a counted charge for any rate matrix.
    jumps: list of (from_state, to_state, rate, counted_charge)."""
    scale = max(j[2] for j in jumps)
    L = np.zeros((size, size))
    J1 = np.zeros((size, size))
    J2 = np.zeros((size, size))
    for start, end, rate, charge in jumps:
        r = rate / scale
        L[end, start] += r
        L[start, start] -= r
        J1[end, start] += r * charge
        J2[end, start] += r * charge**2
    A = np.vstack([L, np.ones(size)])
    p = np.linalg.lstsq(A, np.append(np.zeros(size), 1.0), rcond=None)[0]
    mean = (J1 @ p).sum()
    source = J1 @ p - mean * p
    X = np.linalg.lstsq(A, np.append(-source, 0.0), rcond=None)[0]
    noise = (J2 @ p).sum() + 2 * (J1 @ X).sum()
    return mean * scale, noise / mean


# ---- test 1: full distribution of (N, n) propagated in time
c0, e0, nmax = 1.0, 0.4, 60
a0 = c0 + e0
p_full = c0 / a0
dim = 2 * (nmax + 1)
G = np.zeros((dim, dim))
for N in range(nmax + 1):
    G[2*N + 1, 2*N] += c0
    G[2*N, 2*N] -= c0
    if N < nmax:
        G[2*N + 2, 2*N + 1] += e0
        G[2*N + 1, 2*N + 1] -= e0
start = np.zeros(dim)
start[0], start[1] = 1 - p_full, p_full
counts = np.repeat(np.arange(nmax + 1), 2)
occupation = np.tile([0, 1], nmax + 1)
variances = {}
for t in (1.0, 12.0, 24.0):
    P = expm(G * t) @ start
    assert P[-2:].sum() < 1e-12
    mean_N = P @ counts
    variances[t] = P @ counts**2 - mean_N**2
    assert abs(mean_N - c0*e0/a0*t) < 1e-8
    assert abs(variances[t]/mean_N - fano_window(c0, e0, t)) < 1e-8
    covariance = P @ (counts*occupation) - mean_N * (P @ occupation)
slope = (variances[24.0] - variances[12.0]) / 12.0
fano_counted = slope / (c0*e0/a0)
assert abs(fano_counted - fano(c0, e0)) < 1e-6
assert abs(covariance + e0*p_full**2/a0) < 1e-8

# ---- test 2: location and value of the minimum, from the rate matrix


def fano_matrix(log_ratio):
    return noise_from_rates(2, [(0, 1, np.exp(log_ratio), 0.0),
                                (1, 0, 1.0, 1.0)])[1]


best = minimize_scalar(fano_matrix, bounds=(-3, 4), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x) < 1e-5 and abs(best.fun - 0.5) < 1e-10
for ratio in (0.01, 0.3, 7.0, 100.0):
    assert abs(fano_matrix(np.log(ratio)) - fano(ratio, 1.0)) < 1e-9

# ---- test 3: the share of charge seen at capture does not change long-time F
for share in (0.0, 0.3, 0.8, 1.0):
    F_share = noise_from_rates(2, [(0, 1, c0, share), (1, 0, e0, 1-share)])[1]
    assert abs(F_share - fano(c0, e0)) < 1e-10

# ---- test 4: waiting time between emissions, by convolution


def waiting_density(t):
    return quad(lambda s: c0*np.exp(-c0*s) * e0*np.exp(-e0*(t-s)), 0, t)[0]


m0, m1, m2 = [quad(lambda t: t**k * waiting_density(t), 0, 90, limit=200)[0]
              for k in range(3)]
assert abs(m0 - 1) < 1e-7
assert abs((m2 - m1**2)/m1**2 - fano(c0, e0)) < 1e-6

# ---- test 5: evenly spread independent traps, exponential rates, give 3/4


def trap_current(u):
    return 1 / (np.exp(u) + np.exp(-u))


top = quad(lambda u: trap_current(u)*fano(np.exp(-u), np.exp(u)), -40, 40,
           points=[0], limit=200)[0]
bottom = quad(trap_current, -40, 40, points=[0], limit=200)[0]
spread_fano = top / bottom
assert abs(spread_fano - 0.75) < 1e-7

# ---- worked example: rough typical inputs
q, hbar, me = const.e, const.hbar, const.m_e
d_ox, d_hk = 0.7, 5.0
k_ox, k_hk, k_si = 3.9, 20.0, 11.7
F_hk = 0.1
step_ox, step_hk = 3.1, 1.5
m_ox, m_hk = 0.5, 0.2
depth = 1.3
gate_offset = 1.95
prefactor = 1e12
side = 30.0
m_normal, m_plane, valleys = 0.92, 0.19, 2
k_optical = 4.0
breakdown_ox, breakdown_hk = 1.0, 0.4

F_ox = F_hk * k_hk / k_ox
V_ox = F_ox * d_ox
kappa_unit = np.sqrt(2*me*q)/hbar * 1e-9      # 1/(nm sqrt(eV))

# channel electrons: lowest level of a triangular well at half surface field
F_well = 0.5 * F_ox * k_ox / k_si
airy = -ai_zeros(1)[0][0]
E_sub = airy * (hbar**2/(2*m_normal*me))**(1/3) * (q*F_well*1e9)**(2/3) / q
sheet = k_ox * const.epsilon_0 * F_ox*1e9 / q            # 1/m^2
E_fill = sheet * np.pi*hbar**2 / (valleys*m_plane*me) / q
E_fermi = E_sub + E_fill


def action(U_start, field, length, mass):
    """Tunnelling exponent through a barrier falling linearly from U_start."""
    U_end = U_start - field*length
    assert U_end > 0
    return 4/3*kappa_unit*np.sqrt(mass)/field * (U_start**1.5 - U_end**1.5)


def capture(x, E=E_sub):
    return prefactor*np.exp(-action(step_ox - E, F_ox, d_ox, m_ox)
                            - action(step_hk - V_ox - E, F_hk, x, m_hk))


def emission(x):
    return prefactor*np.exp(-action(depth, F_hk, d_hk - x, m_hk))


numeric = quad(lambda y: 2*kappa_unit*np.sqrt(m_hk*(depth - F_hk*y)), 0, 3)[0]
assert abs(numeric - action(depth, F_hk, 3.0, m_hk)) < 1e-8


def balance(factor=1.0):
    return brentq(lambda x: np.log(factor*capture(x)/emission(x)), 0.01, 4.9)


x_eq = balance()
c, e = capture(x_eq), emission(x_eq)
rate, F_trap = noise_from_rates(2, [(0, 1, c, 0.0), (1, 0, e, 1.0)])
assert abs(c/e - 1) < 1e-8 and abs(F_trap - 0.5) < 1e-8
current = q * rate
S0 = 2*q*current*F_trap
share = (V_ox + F_hk*x_eq) / (V_ox + F_hk*d_hk)

# reverse transitions from detailed balance (spin factor 2 in capture),
# with the channel Fermi level of low-temperature filling at every T
E_trap = step_hk - V_ox - F_hk*x_eq - depth
mu_gate = step_hk - V_ox - F_hk*d_hk - gate_offset
assert mu_gate < E_trap < E_fermi


def reverse_ratios(T):
    kT = const.k*T/q
    return (0.5*np.exp(-(E_fermi - E_trap)/kT),
            2*np.exp(-(E_trap - mu_gate)/kT))


# thermal emission over the barrier lowered by the field, for a trap that is
# positive when empty; the tunnelling rates leave out this attraction
lowering = 2*np.sqrt(q*F_hk*1e9/(4*np.pi*const.epsilon_0*k_optical))
thermal = prefactor*np.exp(-(depth - lowering)/(const.k*400/q))

# direct tunnelling through the whole stack
attempt = q*F_well*1e9 / (2*np.sqrt(2*m_normal*me*E_sub*q))
through = np.exp(-action(step_ox - E_sub, F_ox, d_ox, m_ox)
                 - action(step_hk - V_ox - E_sub, F_hk, d_hk, m_hk))
flux = sheet * attempt * through                         # 1/(m^2 s)
direct = flux * (side*1e-9)**2
trap_jumps = [(0, 1, c, 0.0), (1, 0, e, 1.0)]
F_par = noise_from_rates(2, trap_jumps + [(0, 0, direct, 1.0),
                                          (1, 1, direct, 1.0)])[1]
F_block = noise_from_rates(2, trap_jumps + [(0, 0, direct, 1.0)])[1]
assert abs(F_par - (rate*F_trap + direct)/(rate + direct)) < 1e-8

# a second electron allowed at no energy cost: two independent spin levels
F_double = noise_from_rates(3, [(0, 1, c, 0.0), (1, 2, c/2, 0.0),
                                (1, 0, e, 1.0), (2, 1, 2*e, 1.0)])[1]
assert abs(F_double - fano(c/2, e)) < 1e-8

# independent traps spread evenly through the HfO2, no hopping between them


def current_at(x):
    return capture(x)*emission(x)/(capture(x) + emission(x)) / rate


film_top = quad(lambda x: current_at(x)*fano(capture(x), emission(x)),
                0, d_hk, points=[x_eq], limit=200)[0]
film_bottom = quad(current_at, 0, d_hk, points=[x_eq], limit=200)[0]
F_film = film_top / film_bottom
assert abs(F_film - 0.75) < 0.02

c_top = capture(x_eq, E_fermi)

print("TESTS, rates c = %.1f and e = %.1f (arbitrary unit)" % (c0, e0))
print("F from counted distribution: %.6f ; formula: %.6f"
      % (fano_counted, fano(c0, e0)))
print("covariance of N and n at long time: %.6f" % covariance)
print("minimum found at c/e = %.5f with F = %.6f" % (np.exp(best.x), best.fun))
print("F at c/e = 2, 10, 100: %.4f %.4f %.4f"
      % (fano(2, 1), fano(10, 1), fano(100, 1)))
print("evenly spread independent traps, exponential rates: F = %.5f" % spread_fano)
print("INPUTS (rough typical values)")
print("SiO2 and HfO2 thickness: %.1f and %.1f nm" % (d_ox, d_hk))
print("permittivity SiO2, HfO2, Si: %.1f %.1f %.1f" % (k_ox, k_hk, k_si))
print("band steps Si to SiO2, Si to HfO2: %.1f and %.1f eV"
      % (step_ox, step_hk))
print("tunnelling mass SiO2, HfO2: %.2f and %.2f m_e" % (m_ox, m_hk))
print("trap depth below HfO2 band: %.2f eV" % depth)
print("gate Fermi level below HfO2 band: %.2f eV" % gate_offset)
print("common rate prefactor: %.1e 1/s" % prefactor)
print("gate area: %.0f nm x %.0f nm" % (side, side))
print("Si mass normal, in plane: %.2f and %.2f m_e; valleys: %d"
      % (m_normal, m_plane, valleys))
print("STACK")
print("field in HfO2 and SiO2: %.2f and %.2f MV/cm" % (10*F_hk, 10*F_ox))
print("voltage across SiO2 and HfO2: %.3f and %.3f V" % (V_ox, F_hk*d_hk))
print("mean field in channel well: %.3f MV/cm" % (10*F_well))
print("channel level above Si band edge: %.3f eV" % E_sub)
print("channel sheet density: %.2e 1/cm2" % (sheet*1e-4))
print("low-temperature channel Fermi level above that level: %.3f eV" % E_fill)
print("gate-to-channel voltage: %.3f V" % (E_fermi - mu_gate))
print("BALANCED TRAP")
print("distance from SiO2/HfO2 interface: %.3f nm" % x_eq)
print("trap level from Si band edge: %.3f eV" % E_trap)
print("capture rate, emission rate: %.3e and %.3e 1/s" % (c, e))
print("electron rate: %.3e 1/s ; current: %.3f fA" % (rate, current*1e15))
print("F = %.4f ; noise density S(0) = %.3e A2/Hz" % (F_trap, S0))
print("share of charge seen at capture: %.3f" % share)
for shift in (-0.5, -0.2, 0.2, 0.5):
    cs, es = capture(x_eq + shift), emission(x_eq + shift)
    print("trap shifted %+.1f nm: c/e = %.4f, F = %.4f"
          % (shift, cs/es, fano(cs, es)))
print("independent traps spread evenly through this HfO2: F = %.4f" % F_film)
print("NEGLECTED EFFECTS")
for T in (300, 400):
    print("reverse/forward rate at cathode, gate, %d K: %.1e %.1e"
          % ((T,) + reverse_ratios(T)))
print("field lowering (optical permittivity %.1f): %.3f eV"
      % (k_optical, lowering))
print("thermal / tunnel emission at 400 K: %.1e" % (thermal/e))
print("direct tunnelling density, lowest channel level only: %.2e A/cm2" % (q*flux*1e-4))
print("direct / trap current in this area: %.4f" % (direct/rate))
print("F with direct current: %.4f ; if filled trap blocks it: %.4f"
      % (F_par, F_block))
print("capture if all energy up to E_fermi lowers the barrier: c/e = %.3f, F = %.4f"
      % (c_top/e, fano(c_top, e)))
print("capture prefactor x10: F = %.4f, balance moves %.3f nm"
      % (fano(10*c, e), balance(10.0) - x_eq))
print("second electron at no energy cost: F = %.4f" % F_double)
print("charging energy needed to exclude it: above %.3f eV"
      % (E_fermi - E_trap))
print("relaxation time 1/(c+e): %.3f us" % (1e6/(c + e)))
print("F of emission count in windows of 10 us, 100 us, 1 ms: %.4f %.4f %.4f"
      % tuple(fano_window(c, e, T) for T in (1e-5, 1e-4, 1e-3)))
print("field / rough breakdown field, SiO2 and HfO2: %.2f and %.2f"
      % (F_ox/breakdown_ox, F_hk/breakdown_hk))
print("finished without a failed check")
```

Output:

```
TESTS, rates c = 1.0 and e = 0.4 (arbitrary unit)
F from counted distribution: 0.591837 ; formula: 0.591837
covariance of N and n at long time: -0.145773
minimum found at c/e = 1.00000 with F = 0.500000
F at c/e = 2, 10, 100: 0.5556 0.8347 0.9804
evenly spread independent traps, exponential rates: F = 0.75000
INPUTS (rough typical values)
SiO2 and HfO2 thickness: 0.7 and 5.0 nm
permittivity SiO2, HfO2, Si: 3.9 20.0 11.7
band steps Si to SiO2, Si to HfO2: 3.1 and 1.5 eV
tunnelling mass SiO2, HfO2: 0.50 and 0.20 m_e
trap depth below HfO2 band: 1.30 eV
gate Fermi level below HfO2 band: 1.95 eV
common rate prefactor: 1.0e+12 1/s
gate area: 30 nm x 30 nm
Si mass normal, in plane: 0.92 and 0.19 m_e; valleys: 2
STACK
field in HfO2 and SiO2: 1.00 and 5.13 MV/cm
voltage across SiO2 and HfO2: 0.359 and 0.500 V
mean field in channel well: 0.855 MV/cm
channel level above Si band edge: 0.157 eV
channel sheet density: 1.11e+13 1/cm2
low-temperature channel Fermi level above that level: 0.070 eV
gate-to-channel voltage: 1.536 V
BALANCED TRAP
distance from SiO2/HfO2 interface: 1.733 nm
trap level from Si band edge: -0.332 eV
capture rate, emission rate: 1.185e+05 and 1.185e+05 1/s
electron rate: 5.926e+04 1/s ; current: 9.495 fA
F = 0.5000 ; noise density S(0) = 1.521e-33 A2/Hz
share of charge seen at capture: 0.620
trap shifted -0.5 nm: c/e = 75.6089, F = 0.9742
trap shifted -0.2 nm: c/e = 5.6393, F = 0.7441
trap shifted +0.2 nm: c/e = 0.1775, F = 0.7440
trap shifted +0.5 nm: c/e = 0.0133, F = 0.9741
independent traps spread evenly through this HfO2: F = 0.7539
NEGLECTED EFFECTS
reverse/forward rate at cathode, gate, 300 K: 2.0e-10 7.8e-17
reverse/forward rate at cathode, gate, 400 K: 4.6e-08 9.9e-13
field lowering (optical permittivity 4.0): 0.379 eV
thermal / tunnel emission at 400 K: 2.1e-05
direct tunnelling density, lowest channel level only: 4.24e-05 A/cm2
direct / trap current in this area: 0.0402
F with direct current: 0.5193 ; if filled trap blocks it: 0.5100
capture if all energy up to E_fermi lowers the barrier: c/e = 1.499, F = 0.5200
capture prefactor x10: F = 0.8347, balance moves 0.266 nm
second electron at no energy cost: F = 0.5556
charging energy needed to exclude it: above 0.559 eV
relaxation time 1/(c+e): 4.219 us
F of emission count in windows of 10 us, 100 us, 1 ms: 0.6912 0.5211 0.5021
field / rough breakdown field, SiO2 and HfO2: 0.51 and 0.25
finished without a failed check
```
